Adjoint gradient of a modal transmission amplitude

GOAL

A waveguide crossing receives one mode at port 1 and delivers the amplitude a of a chosen mode at port 2. You will derive how a and the transmission T = |a|² respond to every small permittivity change inside the crossing, using two field solutions.

PREMISES AND CONVENTIONS

1. Fields vary as exp(−iωt), with ω real. The permeability is μ₀. The permittivity ε(r) is a scalar in absolute units, and it may be complex inside the volume V to represent an absorber. Without sources,
   ∇×E = iωμ₀H,  ∇×H = −iωεE.

2. V is bounded by port planes and by walls on which n×E = 0 or n×H = 0. The vector n points out of V.

3. Beyond each port plane runs a uniform lossless guide, which the permittivity change leaves untouched. Its modes form a complete set. By the orthogonality theorem for uniform reciprocal guides, ∫ (e_m × h_n)·n dS = 0 for m ≠ n, with degenerate modes chosen to satisfy this too.

4. An outgoing mode has transverse fields e, h; the same mode travelling inward has e, −h. For the two propagating modes used here, e and h are chosen real, and each mode carries power P₀:
   ∫ (e × h)·n dS = 2P₀.

5. For the unperturbed structure without incoming waves, a current density J produces a unique field with ‖E‖ ≤ C‖J‖. Here ‖E‖² = ∫|E|² dV, and C is a finite constant. The perturbed structure also has a solution.

STEP 1. CHOOSE TWO EXPERIMENTS

Forward: send the port-1 mode inward with amplitude 1. The fields are E, H, and the outgoing amplitude at port 2 is a.

Adjoint: in the same unperturbed structure, send the port-2 mode inward with amplitude 1, measured at the same plane and with the same real e that define a. The fields are E_A, H_A, and the outgoing amplitude of the port-1 mode is b.

Now change ε to ε + δε and repeat the forward experiment. Call the new fields E′, H′ and the new amplitude a′.

Pause and predict: which combination of the primed and adjoint fields has a divergence that retains only δε?

STEP 2. LET THE COMMON TERMS CANCEL

Take E′×H_A − E_A×H′. The identity ∇·(A×B) = B·(∇×A) − A·(∇×B) gives

∇·(E′×H_A − E_A×H′)
= H_A·(∇×E′) − E′·(∇×H_A) − H′·(∇×E_A) + E_A·(∇×H′)
= iωμ₀ H_A·H′ + iωε E′·E_A − iωμ₀ H′·H_A − iω(ε + δε) E_A·E′
= −iω δε E′·E_A.

The products contain no complex conjugate, so the cancellation holds for complex ε as well.

Integrate over V. At an internal material interface the normal component of each cross product contains tangential fields alone. These are continuous, so the interface contributions cancel. Hence

∮ (E′×H_A − E_A×H′)·n dS = −iω ∫ δε E′·E_A dV.  (1)

On the walls the left integrand vanishes, because each triple product can be written with n×E or with n×H.

Pause and predict: many modes may leave through the ports. Which of them survive in the surface integral?

STEP 3. READ THE PORTS

For one mode, let α_in, α_out be the perturbed forward amplitudes and β_in, β_out the adjoint ones. The transverse fields are

E′: (α_in + α_out) e,  H′: (α_out − α_in) h,
E_A: (β_in + β_out) e,  H_A: (β_out − β_in) h.

Orthogonality removes cross terms between modes. The contribution of this mode is ∫(e×h)·n dS times

(α_in + α_out)(β_out − β_in) − (β_in + β_out)(α_out − α_in)
= 2(α_in β_out − α_out β_in).

A mode that is sent in by neither experiment has α_in = β_in = 0 and contributes zero. Two contributions remain:

port-1 mode: α_in = 1, β_in = 0, giving 4P₀ b;
port-2 mode: α_in = 0, β_in = 1, giving −4P₀ a′.

Equation (1) becomes

4P₀(b − a′) = −iω ∫ δε E′·E_A dV.

Setting δε = 0 gives b = a, which is reciprocity. Therefore

a′ − a = (iω/4P₀) ∫ δε E′·E_A dV.  (2)

This relation holds for a finite δε. Its cost is that E′ belongs to the perturbed structure.

Pause and predict: what error results if E′ is replaced by E?

STEP 4. KEEP THE FIRST ORDER

Let D = E′ − E and M = max|δε|. Subtracting the two sets of Maxwell equations shows that D is the field in the unperturbed structure, without incoming waves, of the current density J = −iωδεE′. Premise 5 gives

‖D‖ ≤ CωM‖E′‖ ≤ CωM(‖E‖ + ‖D‖).

When CωM ≤ 1/2, it follows that ‖D‖ ≤ 2CωM‖E‖. By the Cauchy–Schwarz inequality, the replacement changes (2) by at most (ω/4P₀) M‖D‖‖E_A‖, which is of order M². To first order,

δa = (iω/4P₀) ∫ δε E·E_A dV.  (3)

With P₀ equal to one unit of power, the prefactor is iω/4.

STEP 5. OBTAIN ALL DERIVATIVES

Let real parameters p_k control ε differentiably, in the sense of the maximum norm. Write ā for the complex conjugate of a. Since δ(āa) = 2 Re(ā δa),

∂a/∂p_k = (iω/4P₀) ∫ (∂ε/∂p_k) E·E_A dV,
∂T/∂p_k = 2 Re(ā ∂a/∂p_k).  (4)

The forward solve supplies a and E; the adjoint solve supplies E_A. Each further parameter adds an integral and no field solve.

STEP 6. TRY IT ON A MODEL CROSSING

Reduce a silicon nitride waveguide crossing at 1550 nm to a one-dimensional model. Its arms have an assumed effective index n_a = 1.6, and its central section has an assumed effective index n_c = 1.9 and an assumed length L = 1000 nm. The side arms enter through n_c alone. The results belong to this model.

The field is transverse and uniform over an area S. Walls normal to E satisfy n×E = 0, and walls normal to H satisfy n×H = 0. The port planes are z = 0 and z = L. Define k₀ = ω/c, φ = k₀n_cL, ρ = n_a/n_c and s = z/L.

Write E = e₀u and E_A = e₀u_A. Power P₀ in an arm requires n_a ε₀ c e₀² S/2 = P₀, so e₀²S = 2P₀/(n_a ε₀ c).

At z = L the outgoing wave fixes u = a and du/dz = ik₀n_a a. The solution inside is

u = a[cos φ(1−s) − iρ sin φ(1−s)].

The structure is symmetric about its centre, so

u_A = a[cos φs − iρ sin φs].

At z = 0, an incident wave of amplitude 1 and a reflected wave give u + (du/dz)/(ik₀n_a) = 2. Inserting u yields

a = 1/[cos φ − (i/2)(ρ + 1/ρ) sin φ].

Divide the section into three equal pixels with separate relative permittivities ε₁, ε₂, ε₃, all starting at n_c².

Pause and predict: will equal pixels have equal derivatives? Look at the product u u_A before answering.

Multiplying the two fields gives

u u_A = a²[(1+ρ²)/2 · cos φ − iρ sin φ + (1−ρ²)/2 · cos φ(1−2s)].

The last term depends on position. For a pixel from s = p to s = q, integration gives

Q = a²{(q−p)[(1+ρ²)/2 · cos φ − iρ sin φ] + (1−ρ²)/(4φ) · [sin φ(1−2p) − sin φ(1−2q)]}.

Since ∂ε/∂ε_k = ε₀ inside pixel k, equation (4) becomes

∂a/∂ε_k = [ik₀L/(2n_a)] Q_k,  ∂T/∂ε_k = 2 Re(ā ∂a/∂ε_k).

The values are

a = 0.147 + i(0.975)
T = 0.97168
first pixel: ∂T/∂ε₁ = −0.01308
middle pixel: ∂T/∂ε₂ = −0.02761
last pixel: ∂T/∂ε₃ = −0.01308

All three derivatives are negative, and the middle one has the largest magnitude.

Pause and predict: does T rise or fall if all three relative permittivities change by −0.02?

The gradient predicts a rise:

δT = (−0.02) × (−0.05378) = 0.001076.

Evaluating the closed formula for a again, with n_c² changed by the same amount, gives a change in T of 0.001078. The difference between the two changes comes from the terms of second and higher order in the permittivity change, which the gradient of T omits.